# Where does the potential step of a depolarising dipole layer peak?

## Question

I am modelling the dipole layer that a thin lanthanum oxide cap forms at the interface between a high-k oxide and SiO$_2$. Each dipole has a bare moment $p_0$, but its neighbours depolarise it. My exercise says to use the Topping model, with a depolarisation term proportional to coverage to the power three halves. I have to show that the potential step has a maximum when this term equals two, and that each dipole then keeps one third of its bare moment.

I tried a mean-field argument. If a fraction $\theta$ of the sites is filled, the field from the neighbours should be proportional to $\theta$. That gives a step proportional to $\theta/(1+C\theta)$, which rises for every $\theta$ and has no maximum. Where does the power three halves come from, and why does it change the answer so much? And would a real gate stack reach the maximum?

## Answer

Your formula and the exercise describe two different ways of adding dipoles. You fill fixed sites at random. The Topping model takes a regular lattice whose spacing shrinks as dipoles are added. The maximum belongs to the second case.

### The model and the neighbour field

Let $N$ be the number of dipoles per unit area. All of them stand along $z$, normal to the layer, on a square or hexagonal lattice that keeps its shape as $N$ changes. They are point dipoles with normal polarisability $\alpha$, and $p_0$ and $\alpha$ do not depend on $N$. No other medium screens them for now, and no external field acts. I use Gaussian units.

One dipole $p$ at the origin has the potential
$$\phi=\frac{pz}{(\rho^2+z^2)^{3/2}},$$
where $\rho$ is the distance in the plane. Its normal field at another site of the layer is
$$E_z=-\left.\frac{\partial\phi}{\partial z}\right|_{z=0}=-\frac{p}{\rho^3}.$$
The minus sign means that each dipole opposes its neighbours. The total field at a site is therefore
$$E=-p\sum_j\frac{1}{r_j^3}.$$

If the spacing is $a$, every distance is $r_j=a s_j$ with fixed numbers $s_j$, so the sum is proportional to $a^{-3}$. The density is $N=\nu/a^2$, where $\nu$ is a number set by the lattice shape, so $a^{-3}=(N/\nu)^{3/2}$. Hence
$$E=-\lambda N^{3/2}p,\qquad \lambda=\nu^{-3/2}\sum_j s_j^{-3}.$$
This is the origin of the power three halves: the field falls as the cube of the distance, and the distance scales as $N^{-1/2}$. The constant is $\lambda=9.034$ for the square lattice and $8.893$ for the hexagonal one.

Each moment is the bare moment plus the induced one:
$$p=p_0+\alpha E=p_0-\alpha\lambda N^{3/2}p.$$
Collecting the terms in $p$ gives
$$p=\frac{p_0}{1+u},\qquad u=\alpha\lambda N^{3/2}.$$
The depolarisation term of your exercise is $u$. In terms of a coverage $\theta=N/N_{\rm ref}$ it reads $u=C\theta^{3/2}$ with $C=\alpha\lambda N_{\rm ref}^{3/2}$.

### The potential step

At a height $z$ large compared with the spacing, the layer looks like a uniform sheet with moment $Np$ per area. Above it,
$$\phi=Np\int_0^\infty\frac{z\,2\pi\rho\,d\rho}{(\rho^2+z^2)^{3/2}}
=2\pi Np\,z\left[-\frac{1}{\sqrt{\rho^2+z^2}}\right]_0^\infty=2\pi Np.$$
Below the sheet $z$ is negative and the potential is $-2\pi Np$. The step is the difference:
$$\Delta V=4\pi Np=4\pi p_0\,\frac{N}{1+u}.$$
If $p_0$ points the other way, $\Delta V$ changes sign and "maximum" refers to its magnitude. I take $p_0>0$.

### The maximum

Since $u\propto N^{3/2}$, we have $du/dN=3u/(2N)$. The quotient rule gives
$$\frac{d\,\Delta V}{dN}=4\pi p_0\,\frac{(1+u)-N\,\dfrac{3u}{2N}}{(1+u)^2}
=4\pi p_0\,\frac{1-u/2}{(1+u)^2}.$$
The derivative is positive for $u<2$ and negative for $u>2$. As $u$ grows steadily with $N$, there is one maximum, and it is global:
$$u=2,\qquad p=\frac{p_0}{1+2}=\frac{p_0}{3},$$
$$N^*=\left(\frac{2}{\alpha\lambda}\right)^{2/3},\qquad \Delta V_{\max}=\frac{4\pi N^*p_0}{3}.$$
This is what you were asked to show. A numerical test solved the coupled equations for 169 dipoles in a repeated square cell and searched for the largest step. It found $u=2.000$ and $p/p_0=0.333$.

The two limits show the competition. For $u\ll1$ the dipoles hardly feel each other and $\Delta V\approx4\pi Np_0$. For $u\gg1$,
$$\Delta V\approx\frac{4\pi p_0}{\alpha\lambda N^{1/2}},$$
so the step falls: each moment shrinks faster than the number of dipoles grows. This second limit shows only the trend of the formula. The uniform upright state itself becomes unstable at $u=3.41$ on the square lattice and at $u=4.73$ on the hexagonal one, so a real layer could not follow the formula to large $u$.

The role of the exponent is clear if $u\propto N^m$. The numerator of the derivative becomes $1+u-mu$, which vanishes at
$$u=\frac{1}{m-1},\qquad \frac{p}{p_0}=\frac{1}{1+u}=\frac{m-1}{m}.$$
For $m=3/2$ this gives $2$ and $1/3$. As $m\to1$ the maximum moves to infinite $u$, which is your mean-field result.

### How flat the maximum is

Put $N=N^*(1+\delta)$. Then $u=2(1+\delta)^{3/2}$, and
$$\frac{\Delta V_{\max}}{\Delta V}=\frac{1+2(1+\delta)^{3/2}}{3(1+\delta)}
=\frac13\left[\frac{1}{1+\delta}+2\sqrt{1+\delta}\right].$$
To second order, the bracket is
$$(1-\delta+\delta^2)+\left(2+\delta-\tfrac14\delta^2\right)=3+\tfrac34\delta^2,$$
so $\Delta V/\Delta V_{\max}\approx1-\delta^2/4$. A density error of 20% should cost about 1% of the step. The full expression gives losses of 1.3% at $0.8N^*$ and 0.8% at $1.2N^*$.

### Why filling fixed sites gives no maximum

Your mean-field formula ignores correlations between neighbours, but its conclusion survives without that approximation. Let $T_{ij}=1/r_{ij}^3$ for $i\neq j$, $T_{ii}=0$, and $A=1+\alpha T$. With $x_i=p_i/p_0$, the coupled equations are $Ax=\mathbf 1$, where $\mathbf 1$ is a vector of ones. Consider
$$F(x)=2\,\mathbf 1^{T}x-x^{T}Ax.$$
If $A$ is positive definite, $F$ has one maximum, where $2\cdot\mathbf 1-2Ax=0$. That is the physical solution, and there
$$F_{\max}=2\,\mathbf 1^{T}x-x^{T}\mathbf 1=\sum_i x_i.$$
The maximum of $F$ is thus the total moment divided by $p_0$. An empty site is the constraint $x_k=0$. Filling it removes a constraint, and a maximum cannot fall when a constraint is removed. At fixed area the laterally averaged step is proportional to the total moment, so it cannot fall either.

The condition on $A$ matters. For a full square lattice, a scan over wave vectors puts the loss of positive definiteness at $u=3.41$. In a test with sites dense enough to give $u=3$ when full, filling them one by one in a single random order raised the total moment at every step; the smallest gain was $0.0168\,p_0$. Other orders can give much smaller gains, close to zero, but not negative ones. The dilating lattice at the same $u=3$ has already dropped to 98.3% of its maximum.

### A stability condition on the in-plane response

So far the dipoles respond along $z$. Suppose they also have an in-plane polarisability $\alpha_\parallel$, and let all of them acquire a small moment $q$ along $x$. The field of the neighbours along $x$ is
$$E_x=q\sum_j\frac{3\cos^2\varphi_j-1}{r_j^3}=+\frac{q}{2}\sum_j\frac{1}{r_j^3}=+\frac{\lambda N^{3/2}}{2}\,q,$$
because $\cos^2\varphi$ averages to $1/2$ over each shell of a square or hexagonal lattice. This field supports the moment that causes it. The condition $q=\alpha_\parallel E_x$ has a non-zero solution when
$$\tfrac12\alpha_\parallel\lambda N^{3/2}=1.$$
If $\alpha_\parallel=\alpha$, this is $u=2$: for isotropic point dipoles, this uniform in-plane pattern goes soft at the very density where the step should peak. On the square lattice the scan finds a non-uniform in-plane pattern that goes soft earlier, at $u=1.77$. For the upright state to be stable at the peak, the square lattice therefore needs $\alpha_\parallel<0.886\,\alpha$. For the hexagonal lattice the scan finds no mode softer than the uniform one, so the condition is $\alpha_\parallel<\alpha$.

### Numbers for a lanthanum-oxide-like layer

Take a square lattice with $\alpha=0.012\ \mathrm{nm^3}$ and $p_0=0.50$ debye per dipole, and a packing limit of $7.5\times10^{14}\ \mathrm{cm^{-2}}$. These are rough effective values. The peak density is
$$N^*=\left(\frac{2}{0.012\times9.034}\right)^{2/3}\mathrm{nm^{-2}}=6.98\ \mathrm{nm^{-2}}=6.98\times10^{14}\ \mathrm{cm^{-2}},$$
which corresponds to a spacing of 0.378 nm. The remaining moment is $0.50/3=0.167$ debye, or $1.67\times10^{-19}$ esu cm, and
$$\Delta V_{\max}=4\pi(6.98\times10^{14})(1.67\times10^{-19})=1.46\times10^{-3}\ \mathrm{statV}=0.44\ \mathrm{V}.$$
Without depolarisation the same density would give 1.32 V. The depolarising field at each dipole is $(p_0-p)/\alpha=2p_0/(3\alpha)$, or 8.3 MV/cm. It is a local field on the atomic scale, so it should not be compared directly with the breakdown field of an oxide film.

At the packing limit $u=2.23$, just past the peak, and the step is still 0.44 V. In this idealised layer the maximum is reachable, but with little room to spare. For the upright state to remain stable up to the packing limit, the in-plane condition tightens to $\alpha_\parallel<1.77\,\alpha/2.23\approx0.80\,\alpha$.

### Would a real stack show the maximum?

Lanthanum caps are used to shift the threshold voltage of n-channel transistors, and shifts of a few tenths of a volt are a fair rough figure. I chose $p_0$ to give a step of that size, so the agreement is no evidence for the model. One assumption that a real stack clearly breaks is the absence of a surrounding medium. In a uniform medium of dielectric constant $\varepsilon$, with $\alpha$ and $p_0$ held fixed, the neighbour field and the step are both divided by $\varepsilon$:
$$u=\frac{\alpha\lambda N^{3/2}}{\varepsilon},\qquad \Delta V=\frac{4\pi Np_0}{\varepsilon(1+u)}.$$
The maximum is still at $u=2$, but $N^*\propto\varepsilon^{2/3}$, and its height varies as $N^*/\varepsilon\propto\varepsilon^{-1/3}$. Even a modest $\varepsilon=2$ moves $N^*$ to $11.1\times10^{14}\ \mathrm{cm^{-2}}$, well beyond the packing limit. The step at that limit is then 0.33 V and still rising. Since $u=2.23/\varepsilon$ at the packing limit, the peak is reachable only for $\varepsilon$ below about 1.1. Bulk oxides have larger dielectric constants than that, so with these parameters and a uniform embedding the model predicts a step that rises up to full packing. Three cautions apply. A bulk dielectric constant is only a rough guide to the screening between dipoles about 0.4 nm apart. And if $\alpha$ already contains part of the response of the surrounding oxide, dividing by $\varepsilon$ as well counts that part twice. Finally, the layer lies between two different dielectrics, not inside one, and the shift of the peak then depends on the geometry and on what $\alpha$ stands for. For dipoles in the middle of an unscreened gap 0.4 nm wide between $\varepsilon=25$ and $\varepsilon=3.9$, an image-dipole sum puts the peak at about $5.5\times10^{14}\ \mathrm{cm^{-2}}$, inside the packing limit, if $\alpha$ and $p_0$ are vacuum values, and at about $9.1\times10^{14}\ \mathrm{cm^{-2}}$ if they describe a lone dipole already in the gap.

Other neglected effects, each taken alone with $\varepsilon=1$, include these.

**Dipole length.** Replace each point dipole by charges $\pm p/l$ a distance $l$ apart. The opposing field of one neighbour, averaged over the length, is
$$\frac{2p}{l^2}\left(\frac1r-\frac{1}{\sqrt{r^2+l^2}}\right)<\frac{p}{r^3}.$$
It is weaker than before and no longer scales as $N^{3/2}$, so the fraction one third is lost too. For $l=0.1$ nm the peak lies at $7.4\times10^{14}\ \mathrm{cm^{-2}}$ with $p/p_0=0.32$. For $l=0.2$ nm, comparable with an ionic bond, it lies at $9.0\times10^{14}\ \mathrm{cm^{-2}}$ with $p/p_0=0.28$, again beyond the packing limit. The peak step would be 0.47 V.

**Disorder.** Shifting each coordinate at random by up to 10% of the spacing, in one sample pattern, lowers the peak step by about 1% and shifts its density by much less than 1%. Random filling of fixed sites matters more at half filling than near full coverage. With the site density at the packing limit and about half the sites filled, the step averages 0.34 V, against 0.39 V for a regular lattice of the same density. Near $N^*$ the two are 0.43 V and 0.44 V.

What could keep the layer regular? The direct dipole–dipole energy at the peak is $\tfrac12p^2\lambda N^{3/2}=1.4$ meV per dipole. The energy stored in the induced moments, $(p_0-p)^2/(2\alpha)$, is twice as large there, because $p_0-p=2p$ and $\lambda N^{3/2}=2/\alpha$. The total is about 4.3 meV, while $k_BT$ is 26 meV at 300 K. Dipole repulsion alone is too weak to impose the order that the Topping model assumes. Ionic size and bonding would have to do it, and if they pin the dipoles to fixed sites, your picture of random filling is the better one.

**Gate field.** An applied field $E_g$ at the layer replaces $p_0$ by $p_0+\alpha E_g$. For 5 MV/cm the added part is 40% of $p_0$, with a sign set by the field direction. If $E_g$ is held fixed while $N$ varies, the new factor does not depend on $N$, so the peak stays at $u=2$ and the moment there is one third of $p_0+\alpha E_g$. The 0.44 V above is the step at zero applied field.

So the result of your exercise holds for a regular, dilating layer of upright point dipoles with a sufficiently small in-plane response. For your capped interface, I would not read a step that keeps rising with lanthanum dose as a failure of depolarisation: screening, dipole length and fixed sites can each remove the maximum from the accessible range. Most of the values quoted are in the numerical output below.

## Table of computed values

```
lattice constant lambda, square: 9.0336
lattice constant lambda, hexagonal: 8.8927
summed step / (4 pi N p): 1.000000
numerical peak, depolarisation term u: 2.0000
numerical peak, p/p0: 0.3333
curvature of step at peak (relative): -0.5002
step/peak at 0.8 N* and 1.2 N*: 0.9872, 0.9920
dilating lattice, step(u=3)/peak: 0.9828
fixed sites, smallest gain per added dipole: 1.68e-02 p0
upright mode soft at u, square, hex: 3.414, 4.732
in-plane mode soft at u, square, hex: 1.772, 2.000
limit of in-plane/normal alpha at peak, square: 0.886
input alpha: 0.012 nm^3
input bare moment: 0.50 debye
input packing limit: 7.50 e14 cm^-2
peak density N*: 6.982 e14 cm^-2
spacing at peak: 0.3784 nm
moment at peak: 0.1667 debye
step at peak: 0.4384 V
step at peak in Gaussian units: 1.462e-03 statV
undepolarised step at N*: 1.3152 V
depolarising field at peak: 8.33 MV/cm
u at packing limit: 2.227
step at packing limit: 0.4378 V
medium eps: 2.0
medium, peak density: 11.08 e14 cm^-2
medium, peak step: 0.3480 V
medium, u at packing limit: 1.113
medium, step at packing limit: 0.3343 V
dipole length 0.1 nm, peak density: 7.42 e14 cm^-2
dipole length 0.1 nm, peak step: 0.4471 V
dipole length 0.1 nm, p/p0 at peak: 0.3201
dipole length 0.2 nm, peak density: 9.00 e14 cm^-2
dipole length 0.2 nm, peak step: 0.4747 V
dipole length 0.2 nm, p/p0 at peak: 0.2799
jitter 10 percent, peak density: 6.981 e14 cm^-2
jitter 10 percent, peak step: 0.4345 V
random filling, density A: 3.728 e14 cm^-2
random filling, step at A: 0.3419 V
regular lattice, step at A: 0.3944 V
random filling, density B: 6.967 e14 cm^-2
random filling, step at B: 0.4296 V
regular lattice, step at B: 0.4384 V
gate field: 5.0 MV/cm
alpha times gate field / p0: 0.400
dipole repulsion per dipole at peak: 1.445 meV
thermal energy at 300 K: 25.85 meV
```
